# Stark effect and polarisability of a strictly two-dimensional hydrogenic donor

An electron of charge $-e$ and isotropic effective mass $m$ (in kilograms here) moves strictly in the plane $z=0$. It is bound to a fixed donor of charge $+e$ in the same plane. The surroundings are a uniform medium of static relative permittivity $\varepsilon$. A weak, uniform, static field of strength $\mathcal F$ points along $+x$; it is the macroscopic field inside the medium. Spin, other electrons and the short-range potential of the donor core are left out. The Hamiltonian is

$$H=-\frac{\hbar^2}{2m}\nabla^2-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}+e\mathcal F x .$$

The last sign is positive because the force on the electron, $-e\mathcal F$, points along $-x$.

## Part (a): units and unperturbed state

**Question.** Bring $H$ to dimensionless form and find the normalised ground state at zero field.

**Answer.** Measure length in $a^*$ and energy in $\mathrm{Ha}^*$, where

$$a^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2},\qquad \mathrm{Ha}^*=\frac{\hbar^2}{ma^{*2}}=\frac{e^2}{4\pi\varepsilon_0\varepsilon a^*}.$$

The kinetic and Coulomb terms then have coefficients $1/2$ and $1$. With the reduced field $F=e\mathcal Fa^*/\mathrm{Ha}^*$,

$$H=H_0+Fx,\qquad H_0=-\tfrac12\nabla^2-\frac1r .$$

Try $\psi_0=Ne^{-\kappa r}$. In two dimensions $\nabla^2e^{-\kappa r}=(\kappa^2-\kappa/r)e^{-\kappa r}$, so

$$H_0\psi_0=\left(-\frac{\kappa^2}{2}+\frac{\kappa}{2r}-\frac1r\right)\psi_0 .$$

The $1/r$ terms cancel for $\kappa=2$, which gives $E_0=-2$. The function has no node, so it is the ground state. Normalisation requires $2\pi N^2\int_0^\infty re^{-4r}dr=\pi N^2/8=1$, hence

$$\psi_0=\sqrt{\frac8\pi}\,e^{-2r}.$$

The mean radius is $16\int_0^\infty r^2e^{-4r}dr=1/2$.

## Part (b): the first-order equation

**Question.** Write $\psi=\psi_0+F\psi_1+\dots$ and solve for $\psi_1$ in closed form. Show that the solution is unique.

**Answer.** The terms linear in $F$ in $H\psi=E\psi$ give

$$(H_0-E_0)\psi_1=-(x-E_1)\psi_0 .$$

Here $E_1=\langle\psi_0|x|\psi_0\rangle=0$, since $x$ is odd and $\psi_0^2$ is even. Put $\psi_1=G\psi_0$. The product rule gives

$$(H_0-E_0)(G\psi_0)=-\tfrac12\psi_0\nabla^2G-\nabla G\cdot\nabla\psi_0+G(H_0-E_0)\psi_0 .$$

The last term vanishes, and the Coulomb potential disappears with it. Since $\nabla\psi_0=-2\hat{\mathbf r}\psi_0$, division by $\psi_0$ leaves

$$-\tfrac12\nabla^2G+2\frac{\partial G}{\partial r}=-r\cos\varphi .$$

The source has angular form $\cos\varphi$, so set $G=g(r)\cos\varphi$:

$$-\tfrac12\left(g''+\frac{g'}r-\frac g{r^2}\right)+2g'=-r .$$

For $g=ar+br^2$ the bracket is $2b+(a/r+2b)-(a/r+b)=3b$. The equation becomes

$$-\tfrac32b+2a+4br=-r .$$

The terms in $r$ give $b=-1/4$; the constants give $a=3b/4=-3/16$. Therefore

$$\psi_1=-\left(\frac{3r}{16}+\frac{r^2}{4}\right)\cos\varphi\;\psi_0 .$$

The electron density is reduced at $x>0$ and increased at $x<0$, in the direction of the force.

Another acceptable solution could differ by a regular, decaying solution of $(H_0+2)\chi=0$, which would be an eigenstate at energy $-2$. To exclude one with angular number $|m|=1$, find the lowest such level. With $\chi=re^{-\kappa r}\cos\varphi$, the radial equation is

$$-\tfrac12(\kappa^2r-3\kappa)-1=Er .$$

Thus $\kappa=2/3$ and $E=-2/9$. The radial factor has no node at $r>0$, so this is the lowest level with $|m|=1$. Larger $|m|$ adds centrifugal energy and lies no lower. For $m=0$ the freedom is a multiple of $\psi_0$, removed by choosing $\langle\psi_0|\psi_1\rangle=0$. The solution above meets this condition by its angular form.

## Part (c): the polarisability

**Question.** Define $\alpha$ by $E=E_0-\frac12\alpha F^2+O(F^4)$. Find $\alpha$, the mean displacement of the electron, and the conversion to SI units.

**Answer.** The terms of order $F^2$ are $(H_0-E_0)\psi_2+x\psi_1=E_2\psi_0$. Projection on $\psi_0$ removes the first term, so

$$E_2=\langle\psi_0|x|\psi_1\rangle=\frac8\pi\int_0^{2\pi}\cos^2\varphi\,d\varphi\int_0^\infty r^2g(r)e^{-4r}dr .$$

One factor $r$ comes from $x$ and one from the area element. The angular integral is $\pi$. With $\int_0^\infty r^ne^{-4r}dr=n!/4^{n+1}$,

$$E_2=-8\left[\frac3{16}\frac{3!}{4^4}+\frac14\frac{4!}{4^5}\right]=-8\left[\frac9{2048}+\frac{12}{2048}\right]=-\frac{21}{256}.$$

Since $E_2=-\alpha/2$,

$$\boxed{\alpha=\frac{21}{128}=0.1640625}$$

in effective atomic units. To first order, $\langle x\rangle=2F\langle\psi_0|x|\psi_1\rangle=-\alpha F$. Multiplication by the negative electron charge gives a dipole parallel to the field.

The SI unit of polarisability follows from energy divided by field squared:

$$\frac{e^2a^{*2}}{\mathrm{Ha}^*}=4\pi\varepsilon_0\varepsilon a^{*3},\qquad \alpha_{\rm SI}=\frac{21}{128}\,4\pi\varepsilon_0\varepsilon a^{*3}.$$

Two calculations that do not use $\psi_1$ test the value. A sum over states, from diagonalizing $H_0$ in 26 radial functions per angular channel, gives $0.1640625$. Diagonalizing the full $H$ at $F=0.04$ and $0.08$, then extrapolating the curvature to zero field, gives $0.1640620$.

The same method gives a three-dimensional donor for comparison. There $\psi_0\propto e^{-r}$ and $E_0=-1/2$. With $G=g\cos\theta$,

$$-\tfrac12\left(g''+\frac{2g'}r-\frac{2g}{r^2}\right)+g'=-r .$$

For $g=ar+br^2$ the bracket is $4b$, so $b=-1/2$ and $a=2b=-1$. Then

$$E_2=-\frac43\int_0^\infty r^3\left(r+\frac{r^2}2\right)e^{-2r}dr=-\frac43\left(\frac34+\frac{15}{16}\right)=-\frac94 .$$

Thus $\alpha_{3D}=9/2$. At the same mass and permittivity, strict planar confinement lowers the polarisability by a factor $192/7\approx27$. The planar state is both smaller and more strongly bound.

## Part (d): which excited states respond?

**Question.** Use the sum over states to obtain a lower and an upper bound on $\alpha$.

**Answer.** Expanding $\psi_1$ in eigenstates of $H_0$ gives

$$\alpha=2\sum_k\frac{|\langle k|x|0\rangle|^2}{E_k-E_0},$$

where the sum includes the continuum. Every term is non-negative, and states with $|m|=1$ alone contribute. The first of them, from part (b), has radial function $R_1=Mre^{-2r/3}$. Its normalisation is $M^2\int_0^\infty r^3e^{-4r/3}dr=243M^2/128=1$. The ground radial function is $4e^{-2r}$, and the angular factor is $1/\sqrt2$. Hence

$$\langle1|x|0\rangle=\frac{4M}{\sqrt2}\int_0^\infty r^3e^{-8r/3}dr=\frac{4M}{\sqrt2}\frac{243}{2048},\qquad |\langle1|x|0\rangle|^2=\frac{243}{4096}.$$

The energy gap is $-2/9+2=16/9$. This state contributes $2(243/4096)(9/16)=0.0667$, which is a lower bound.

For the upper bound, replace every denominator by the smallest gap. Completeness then gives $\sum_k|\langle k|x|0\rangle|^2=\langle x^2\rangle$, with

$$\langle x^2\rangle=\tfrac12\langle r^2\rangle=8\int_0^\infty r^3e^{-4r}dr=\frac3{16}.$$

Therefore $0.0667<\alpha<2(3/16)(9/16)=27/128=0.211$. The first excited $p$ state supplies 40.7% of $\alpha$. The other 59.3% comes from higher bound states and the continuum, so a two-level model would be poor.

## Part (e): why the field must be weak

**Question.** The potential $Fx$ is unbounded below. Estimate the escape rate for small $F$.

**Answer.** The electron can tunnel towards $-x$. The level is therefore a resonance, and $\alpha$ describes the weak-field expansion of its position. Let $s=-x$. Far from the donor but well inside the barrier, $r\approx s+y^2/(2s)$. The Fourier transform of $\psi_0$ in $y$ is then

$$\phi_p(s)\approx\sqrt{8s}\;e^{-2s-p^2s/4}.$$

Each transverse momentum $p$ gives a one-dimensional barrier problem with

$$q(s)\approx q_0-\frac1{sq_0},\qquad q_0=\sqrt{4+p^2-2Fs}.$$

Match at $s_1$ with $1\ll s_1\ll F^{-1/2}$. The semiclassical outgoing flux is $j_p=2|\phi_p(s_1)|^2\exp(-2\int q\,ds)$, with the integral taken from $s_1$ to the outer turning point $s_0\approx2/F$. For small $p$,

$$-2\int_{s_1}^{s_0}q_0ds\approx-\frac{16}{3F}-\frac{2p^2}{F}+4s_1+\frac{p^2s_1}{2}.$$

The terms in $s_1$ cancel those in the exponent of $|\phi_p|^2$. The Coulomb correction is

$$2\int_{s_1}^{s_0}\frac{ds}{sq_0}\approx\ln\frac{4s_0}{s_1}=\ln\frac8{Fs_1}.$$

It multiplies the flux by $8/(Fs_1)$, and $s_1$ drops out:

$$j_p=\frac{128}{F}e^{-16/(3F)-2p^2/F}.$$

Integration over $dp/(2\pi)$ contributes $\sqrt{\pi F/2}/(2\pi)$. The leading rate, in units of $\mathrm{Ha}^*/\hbar$, is

$$W=\frac{64}{\sqrt{2\pi F}}\exp\left(-\frac{16}{3F}\right).$$

Complex scaling of the full Hamiltonian gives the resonance width directly. Its ratio to $W$ is 0.830 at $F=0.3$ and 0.772 at $F=0.4$. Linear extrapolation to $F=0$ gives 1.005, which supports the prefactor as well as the exponent.

## Part (f): a quantum-well channel

**Question.** Evaluate the strict model for a donor in a GaAs channel between AlGaAs barriers. Use the rough values $m=0.067\,m_e$ and $\varepsilon=12.9$, with a field of 0.002 MV/cm.

**Answer.** With the ordinary Bohr radius and Hartree energy,

$$a^*=\frac{12.9\times0.05292}{0.067}=10.19\ \mathrm{nm},\qquad \mathrm{Ha}^*=\frac{0.067\times27211}{12.9^2}=10.96\ \mathrm{meV}.$$

The binding energy is $2\,\mathrm{Ha}^*=21.9$ meV. The field unit $\mathrm{Ha}^*/(ea^*)$ is 0.01075 MV/cm, so $F=0.002/0.01075=0.186$. Then

$$\Delta E=-\tfrac12(0.1641)(0.186)^2(10.96)=-0.031\ \mathrm{meV}.$$

The induced dipole is $0.1641\times0.186\times10.19=0.31\,e\,$nm. The polarisability is $\alpha_{\rm SI}/(4\pi\varepsilon_0\varepsilon)=0.1641\,a^{*3}=174$ nm$^3$, or $2.49\times10^{-34}$ C m$^2$/V.

A two-point fit at $F=0.04$ and $0.08$ gives a coefficient of $F^4$ in the energy of about $-0.022$; its third digit is still affected by the $F^6$ term. At this field the quartic shift is about 0.9% of the quadratic one. The tunnelling exponent is $16/(3F)=28.7$, and the leading formula gives a lifetime of about 3 ms. Within the strict model, the quadratic law is well justified here.

## Part (g): from the plane to a real channel

**Question.** Derive a condition on the channel thickness for the strict model. Assess a 5 nm GaAs well and a monolayer semiconductor.

**Answer.** Let $\zeta(z)$ be the lowest subband function, and place the donor at the well centre. If the electron stays in this subband, its in-plane potential is

$$V(r)=-\int\frac{|\zeta(z)|^2}{\sqrt{r^2+z^2}}\,dz .$$

It is weaker than $-1/r$ at every $r$, so the binding energy must fall. The transform of $1/\sqrt{r^2+z^2}$ is $2\pi e^{-k|z|}/k$. For a thin layer, the correction $V+1/r$ therefore has transform $2\pi\langle|z|\rangle$, equivalent to $2\pi\langle|z|\rangle\delta^2(\mathbf r)$. Since $\psi_0(0)^2=8/\pi$, the first-order energy rise is $16\langle|z|\rangle$. Relative to the binding energy of 2, the condition in ordinary lengths is

$$\frac{8\langle|z|\rangle}{a^*}\ll1 .$$

In this GaAs example, $\langle|z|\rangle=1$ nm would already make the left side 0.79. A thickness below $a^*$ is not sufficient.

For a 5 nm well with a rough barrier of 0.25 eV and the same mass in well and barriers, 14% of the subband probability lies in the barriers. Solving with the averaged potential gives a binding energy of 13.3 meV instead of 21.9 meV. The polarisability becomes 0.643, which is 3.9 times the strict value, and the quadratic shift becomes $-0.12$ meV. At this field the quartic term adds about 5% to it, more than in the strict model. This calculation neglects the dielectric contrast with the barriers, mixing with other subbands and the heavier mass in AlGaAs. Subband mixing alone changes the values to 13.4 meV and 0.627; with a barrier mass of $0.092\,m_e$ as well they become 13.8 meV and 0.58, or 3.5 times the strict value. Together these two corrections lower the finite-well polarisability by about 10%. This is not its total uncertainty: an 11% rise in the in-plane mass from nonparabolicity, estimated below, would alone lower it by about 20%, and the dielectric contrast remains unsized. The value does not cover donors away from the centre.

The weaker binding also makes escape easier. For binding energy $B$ in units of $\mathrm{Ha}^*$, the leading exponent is $2(2B)^{3/2}/(3F)$. It falls from 28.7 to 13.6, so the 3 ms lifetime must not be assigned to the finite well.

Mass corrections can be estimated from the strict result, where $\alpha_{\rm SI}\propto m^{-3}$ at fixed $\varepsilon$. In a two-band model, $E(1+E/E_g)=\hbar^2k^2/(2m)$, so at fixed wave number across the well the in-plane mass is multiplied by $1+2E/E_g$. The parabolic subband energy of 0.083 eV and a rough gap of 1.5 eV give an 11% rise in mass and a 27% fall in the strict $\alpha_{\rm SI}$. This simple estimate is somewhat high. Solving the finite well with energy-dependent masses in both layers gives a rise of about 9% for a barrier band-edge mass of $0.084\,m_e$ and about 10% for $0.092\,m_e$.

Polar phonons also add mass. In units $\hbar=2m=\omega=1$, with $\omega$ the phonon frequency, the second-order energy of a free planar electron is

$$E(p)=p^2-\frac{\alpha_F}{2\pi}\int\frac{d^2q}{q(1+q^2-2\mathbf p\cdot\mathbf q)} .$$

Its $p^2$ coefficient is $1-2\alpha_F\int_0^\infty q^2(1+q^2)^{-3}dq=1-\pi\alpha_F/8$. A Fröhlich coupling $\alpha_F=0.072$ gives a mass rise of 2.8% and a fall of 8% in $\alpha_{\rm SI}$. If $m$ is a measured bulk mass, it already contains a polaron rise of about $\alpha_F/6$, or 1.2%, and only the difference should be added. The 2.8% is the strictly planar value. The polaron radius $\sqrt{\hbar/(2m\omega)}$ is about 4 nm, comparable to the well width, and averaging the coupling over the lowest subband lowers the rise to about 1.8%. For the bound electron this is an estimate of size. Both falls in $\alpha_{\rm SI}$ belong to the strict model. In the finite well the same mass changes have a smaller effect, because a heavier electron has a smaller orbit and feels the width of the well more.

At 4.2 K, $k_BT=0.36$ meV is small beside the finite-well binding energy. At 300 K it is 25.9 meV, larger than that energy, so a result for the ground state alone is no longer adequate. Neighbouring donors and free carriers are also absent from the model. The second omission limits the example: at 0.002 MV/cm a free carrier that is not scattered gains 13.3 meV over about 67 nm, so it can ionise donors by impact. The calculated shift therefore applies only to a channel with practically no free carriers. A mean spacing of $10a^*$ corresponds to $9.6\times10^9$ cm$^{-2}$; this is a length scale for dilution, not a calculated threshold.

In an atomically thin channel the polarisation of the layer itself changes the interaction. The Rytova–Keldysh potential has the transform

$$V(k)=-\frac{2\pi}{k(1+\rho k)},\qquad \rho=\frac{r_0}{\kappa_e a^*},$$

where $\kappa_e$ is the permittivity of the surroundings, which replaces $\varepsilon$ in $a^*$ and $\mathrm{Ha}^*$, and $r_0$ is the layer's screening length. At small $\rho$ the same argument requires $8\rho\ll1$. Rough values for MoS$_2$ in hBN are $m=0.5\,m_e$, $\kappa_e=4.5$ and $r_0=4$ nm. They give $a^*=0.476$ nm and $\rho=4/(4.5\times0.476)=1.87$, far outside the condition.

The strict model would then predict a binding energy of 1.34 eV, whereas the Rytova–Keldysh model gives 0.26 eV. The polarisability rises to 13.3 effective units, 81 times $21/128$. These numbers are sensitive to the rough inputs: for $\kappa_e$ between 4 and 5 the factor runs from about 120 to 60, and the binding energy from 0.29 to 0.24 eV. Even this result omits the dopant's core potential and atomic-scale structure, so it is not a prediction for a particular impurity. It does show that the strict Coulomb value should not be used for such a monolayer. The numerical output below lists the values for both channels.

## Table of computed values

```
EFFECTIVE ATOMIC UNITS
alpha, exact: 21/128 = 0.1640625
second-order energy / F^2: -21/256
alpha, sum over states: 0.1640625
alpha, finite field: 0.1640620
lowest p level: -0.22222
<x^2>: 0.18750
first p state's part of alpha: 0.06674
same, share of alpha: 40.7 %
closure upper bound: 0.21094
F^4 energy coefficient: -0.02207
width / weak-field rate, F=0.3: 0.830
width / weak-field rate, F=0.4: 0.772
same, extrapolated to F=0: 1.005
GaAs WELL, INPUTS (rough)
mass: 0.067 m_e; static eps: 12.9; optical eps: 10.9
width: 5.0 nm; barrier: 0.25 eV
gap: 1.5 eV; phonon: 0.036 eV
field: 0.002 MV/cm; temperature: 4.2 K
STRICT 2D RESULTS
effective Bohr radius: 10.189 nm
effective Hartree: 10.956 meV
field unit: 0.01075 MV/cm
reduced field: 0.1860
binding energy: 21.91 meV
gap to first p level: 19.48 meV
alpha/(4 pi eps0 eps): 173.5 nm^3
alpha, SI: 2.491e-34 C m^2/V
Stark shift: -0.03109 meV
induced dipole: 0.3109 e nm
NEGLECTED EFFECTS
subband energy: 0.0832 eV
probability in barriers: 14.1 %
finite-width binding: 13.33 meV
finite-width alpha: 0.6430 eff. a.u.
finite-width alpha / strict alpha: 3.92
finite-width shift: -0.1219 meV
quartic / quadratic shift: 0.93 %
tunnel exponent, strict 2D: 28.7
tunnel exponent, finite width: 13.6
strict 2D tunnel lifetime: 2.9e-03 s
nonparabolic mass rise: 11.1 %
its change of alpha: -27 %
Froehlich coupling: 0.0716
polaron mass rise: 2.8 %
its change of alpha: -8 %
kT at 4.2 K: 0.362 meV; at 300 K: 25.9 meV
density at spacing 10 a*: 9.6e+09 cm^-2
MONOLAYER CONTRAST (rough MoS2 in hBN)
mass: 0.5 m_e; kappa: 4.5; r0: 4.0 nm
effective Bohr radius: 0.476 nm
strict 2D binding: 1.344 eV
Rytova-Keldysh binding: 0.262 eV
Rytova-Keldysh alpha: 13.334 eff. a.u.
ratio to 21/128: 81.3
```
